\section*{Dipole and Quadrupole Reduction Factors of a Spherical Acceptor Ground State}

\section*{Problem}

A hole at the top of a fourfold valence band carries a band spin $\mathbf J$ with $J=3/2$. Bound to a shallow acceptor, it also has an envelope with angular momentum $\mathbf L$. Both are measured in units of $\hbar$. In the spherical Luttinger model with a central potential, $\mathbf F=\mathbf L+\mathbf J$ is conserved. For the attractive Coulomb potential of an acceptor, the ground state is an even-parity quartet with $F=3/2$. Let $w$ be the weight of its $d$-wave part, $L=2$.

\begin{enumerate}
\item Show that a position-independent dipole operator of the band spin, projected on the quartet, is the same operator in $\mathbf F$ times $1-4w/5$.
\item Show that for a quadrupole operator the factor is $1-8w/5$, and apply this to uniform strain.
\item Find $w$ for a Coulomb acceptor with parameters typical of GaAs, and the splitting produced by a small biaxial tension.
\end{enumerate}

Energies are hole energies, counted positive into the valence band. The split-off band is left out, and perturbations are treated to first order.

\section*{Hints}

\begin{enumerate}
\item With $\mathbf n=\mathbf r/r$, study the matrix $Q(\mathbf n)=(\mathbf n\cdot\mathbf J)^2-5/4$. What are its square and its average over directions?
\item Use $Q$ to write the $d$-wave part without Clebsch--Gordan coefficients.
\item Averaging $QAQ$ over directions respects rotations. How many times does each tensor rank occur among $4\times4$ matrices?
\item The remaining number follows from a trace with $\mathbf n$ along $z$, where $Q$ is diagonal.
\end{enumerate}

\section*{Solution}

\subsection*{The quartet}

Coupling $L$ with $J=3/2$ to $F=3/2$ requires $L=0,1,2,3$. Even parity leaves $L=0$ and $L=2$, and each gives one quartet.

The eigenvalues of $\mathbf n\cdot\mathbf J$ are $\pm3/2$ and $\pm1/2$, so those of $Q$ are $9/4-5/4=1$ and $1/4-5/4=-1$. Hence $Q^2=1$. Since $\mathbf J^2=15/4$,
\begin{equation}
Q(\mathbf n)=\sum_{ij}\left(n_in_j-\tfrac13\delta_{ij}\right)J_iJ_j .
\end{equation}
The bracket is a traceless symmetric tensor in $\mathbf n$, so $Q$ is purely $L=2$ in its angular dependence. Its average over directions, written $\langle Q\rangle$, is zero because $\langle n_in_j\rangle=\delta_{ij}/3$.

Let $\chi_M$ be the four band-spin states. A joint rotation of $\mathbf n$ and $\mathbf J$ leaves $Q$ unchanged, so $Q\chi_M$ transforms as $\chi_M$ does, with $F=3/2$. It is therefore the required $d$-wave quartet, and
\begin{equation}
\psi_M(\mathbf r)=\frac{1}{\sqrt{4\pi}}\,[f(r)+g(r)Q(\mathbf n)]\,\chi_M .
\label{state}
\end{equation}
The real functions $f,g$ do not depend on $M$, because $F_\pm$ commute with the Hamiltonian. The normalization integrand is $\langle(f+gQ)^2\rangle=f^2+2fg\langle Q\rangle+g^2=f^2+g^2$, so
\begin{equation}
\int_0^\infty f^2r^2dr=1-w,\qquad \int_0^\infty g^2r^2dr=w .
\end{equation}

\subsection*{Projection of a spin operator}

Let $A$ act on the band spin alone. Its matrix elements in the quartet are those, between $\chi_{M'}$ and $\chi_M$, of
\begin{align}
\int_0^\infty r^2dr\,\langle(f+gQ)A(f+gQ)\rangle
&=(1-w)A+w\langle QAQ\rangle\nonumber\\
&\quad+\int_0^\infty r^2dr\,fg\,\bigl(A\langle Q\rangle+\langle Q\rangle A\bigr).
\end{align}
The last term vanishes. This uses the independence of $A$ from position: an operator varying with direction could connect the $s$ and $d$ parts.

For a spin rotation $U$ belonging to a spatial rotation $R$, $UQ(\mathbf n)U^\dagger=Q(R\mathbf n)$. Replacing $A$ by $UAU^\dagger$ gives
\begin{equation}
\langle Q(\mathbf n)UAU^\dagger Q(\mathbf n)\rangle
=U\langle Q(R^{-1}\mathbf n)A\,Q(R^{-1}\mathbf n)\rangle U^\dagger
=U\langle QAQ\rangle U^\dagger ,
\end{equation}
since the average covers all directions equally. The map $A\to\langle QAQ\rangle$ thus commutes with rotations. The sixteen independent $4\times4$ matrices contain the ranks $k=0,1,2,3$ once each ($1+3+5+7=16$), so by Schur's lemma the map multiplies rank $k$ by a number $r_k$. On the quartet, $\mathbf F$ has the same matrices as $\mathbf J$ has on $\chi_M$. Therefore
\begin{equation}
A_k(\mathbf J)\ \to\ s_kA_k(\mathbf F),\qquad s_k=1-w+w\,r_k .
\label{sk}
\end{equation}

\subsection*{The two traces}

Take Hermitian matrices $T_q$ that span rank $k$, are mutually orthogonal under the trace, and have equal $\mathrm{tr}\,T_q^2$. Multiplying $\langle QT_qQ\rangle=r_kT_q$ by $T_q$, taking the trace and summing gives
\begin{equation}
r_k=\frac1{2k+1}\sum_q\frac{\mathrm{tr}(T_qQT_qQ)}{\mathrm{tr}\,T_q^2}.
\label{trace}
\end{equation}
A rotation mixes the $T_q$ by an orthogonal matrix, so the sum is the same for every $\mathbf n$. The average can be dropped and $\mathbf n$ set along $z$, where $Q=\mathrm{diag}(1,-1,-1,1)$ in the order $m=3/2,1/2,-1/2,-3/2$. A matrix element of $T_q$ then counts with a plus sign if it joins states of equal $|m|$ and with a minus sign otherwise.

\emph{Dipole.} $J_z$ is diagonal and gives the ratio $+1$. $J_x$ has four elements $\sqrt3/2$ joining $|m|=3/2$ to $|m|=1/2$, and two elements $1$ joining $m=\pm1/2$. Its ratio is
\begin{equation}
\frac{-4\cdot\frac34+2\cdot1}{4\cdot\frac34+2\cdot1}=-\frac15 ,
\end{equation}
and $J_y$ gives the same. Hence $r_1=\frac13(1-\frac15-\frac15)=\frac15$, and
\begin{equation}
s_1=1-w+\frac w5=1-\frac{4w}{5}.
\end{equation}

\emph{Quadrupole.} A suitable set, each with $\mathrm{tr}\,T_q^2=4$, is
\begin{equation}
J_z^2-\tfrac54,\quad \frac{J_x^2-J_y^2}{\sqrt3},\quad \frac{J_xJ_y+J_yJ_x}{\sqrt3},\quad \frac{J_yJ_z+J_zJ_y}{\sqrt3},\quad \frac{J_zJ_x+J_xJ_z}{\sqrt3}.
\end{equation}
The first is diagonal: ratio $+1$. The second and third are combinations of $J_+^2$ and $J_-^2$, which change $m$ by two and join $|m|=3/2$ to $|m|=1/2$: ratio $-1$. The last two change $m$ by one, with elements proportional to $m+m'$. This factor vanishes between $m=\pm1/2$, so again each ratio is $-1$. Thus $r_2=\frac15(1-4)=-\frac35$, and
\begin{equation}
s_2=1-w-\frac{3w}{5}=1-\frac{8w}{5}.
\end{equation}

A pure $s$ state has $s_1=s_2=1$. A pure $d$ state would keep one fifth of the dipole and reverse the quadrupole. The quadrupole factor passes through zero at $w=5/8$.

\subsection*{Strain}

For uniform strain $\varepsilon_{ij}$ (tensor components), the Bir--Pikus Hamiltonian in hole energy is, apart from a hydrostatic shift,
\begin{equation}
H_\varepsilon=b\sum_i\left(J_i^2-\tfrac54\right)\varepsilon_{ii}
+\frac{d}{\sqrt3}\sum_{i<j}(J_iJ_j+J_jJ_i)\varepsilon_{ij},
\label{bp}
\end{equation}
where $b$ and $d$ are deformation potentials. Every term is a traceless symmetric product of two spin components, hence rank 2. In the spherical model both $b$ and $d$ are multiplied by $s_2$. The hydrostatic term is proportional to the unit matrix and keeps the factor 1.

\subsection*{The equation that fixes $w$}

With $\mathbf k=-i\nabla$, the spherical kinetic energy is
\begin{equation}
T=\frac{\hbar^2}{2m_0}\left[\left(\gamma_1+\tfrac52\bar\gamma\right)k^2-2\bar\gamma(\mathbf k\cdot\mathbf J)^2\right]
=\frac{\gamma_1\hbar^2}{2m_0}k^2\left[1-\mu Q(\hat{\mathbf k})\right],
\end{equation}
where $\mu=2\bar\gamma/\gamma_1$. The mean $\bar\gamma=(2\gamma_2+3\gamma_3)/5$ weights the two cubic quadrupole components governed by $\gamma_2$ and the three governed by $\gamma_3$. The potential is $-e^2/(4\pi\varepsilon_0\varepsilon_r r)$. The natural units are
\begin{equation}
a=\frac{4\pi\varepsilon_0\varepsilon_r\hbar^2\gamma_1}{m_0e^2},\qquad
R=\frac{m_0e^4}{2(4\pi\varepsilon_0\varepsilon_r)^2\hbar^2\gamma_1}.
\end{equation}
Lengths are now in $a$ and energies in $R$.

In momentum space the state has the form $\tilde f+\tilde gQ(\hat{\mathbf k})$. Because $Q^3=Q$, the average of $(\tilde f+\tilde gQ)Q(\tilde f+\tilde gQ)$ is $2\tilde f\tilde g$: the term in $\mu$ only couples $s$ to $d$. To find this coupling in real space, use
\begin{equation}
\partial_i\partial_jf=\delta_{ij}\frac{f'}r+n_in_j\left(f''-\frac{f'}r\right)
\ \Rightarrow\
k^2Q(\hat{\mathbf k})f=-Q(\mathbf n)\left(f''-\frac{f'}r\right).
\end{equation}
The $\delta_{ij}$ part drops out because $k^2Q(\hat{\mathbf k})$ is traceless in $k_ik_j$. Multiplying by $gQ$, with $Q^2=1$, and integrating $f''$ by parts gives
\begin{equation}
-\int g\left(f''-\frac{f'}r\right)r^2dr
=\int\left(g'+\frac{2g}r+\frac gr\right)f'\,r^2dr .
\end{equation}
The ordinary $d$-wave kinetic energy is $\int(g'^2+6g^2/r^2)r^2dr$. It equals $\int(g'+3g/r)^2r^2dr$, since the cross term $6rgg'=3r(g^2)'$ integrates to $-3\int g^2dr$. The energy to be minimized at unit norm is
\begin{equation}
E=\int_0^\infty\!\left[f'^2+D^2-2\mu f'D-\frac2r(f^2+g^2)\right]r^2dr,
\quad D=g'+\frac{3g}r .
\end{equation}
The $d$ amplitude is of first order in $\mu$, so $w\propto\mu^2$ for weak coupling. Numerically $w=0.017$ at $\mu=0.2$ and $0.069$ at $\mu=0.4$, a ratio close to four. At $\mu=0.8$, $w=0.298$. As $\mu\to1$ the weight rises toward $1/2$ ($0.388$ at $\mu=0.9$, $0.487$ at $\mu=0.99$), so the Coulomb ground state does not reach $w=5/8$ and $s_2$ stays positive.

\subsection*{A shallow acceptor in GaAs}

Rough typical values are $\gamma_1=7$, $\gamma_2=2$, $\gamma_3=3$ and $\varepsilon_r=13$. They give $\bar\gamma=(4+9)/5=2.6$, $\mu=5.2/7=0.743$, $a=4.82$ nm and $R=11.5$ meV. Minimization in a Gaussian basis yields $E=-2.097$, a binding energy of $2.097\times11.5=24.1$ meV, and $w=0.254$. A separate finite-difference solution gives the same $w$ to three digits. Then
\begin{equation}
s_1=1-0.8(0.254)=0.797,\qquad s_2=1-1.6(0.254)=0.594 .
\end{equation}
The result was also tested without the projection argument: the acceptor Hamiltonian with $L=0,2,4$ was diagonalized with a weak dipole or quadrupole term included. The level splittings per unit perturbation gave factors 0.797 and 0.594.

Let the layer be under in-plane tension $\varepsilon_\parallel=0.020\,\%$ on a (001) plane. With a free surface and a rough elastic ratio $2C_{12}/C_{11}=0.9$, $\varepsilon_{zz}=-0.018\,\%$. Since $\sum_i(J_i^2-5/4)=0$, Eq.~(\ref{bp}) becomes $b(\varepsilon_{zz}-\varepsilon_\parallel)(J_z^2-5/4)$. For $b=-2$ eV the band edge splits by
\begin{equation}
2(-2\ \mathrm{eV})(-3.8\times10^{-4})=1.52\ \mathrm{meV},
\end{equation}
and the acceptor by $0.594\times1.52=0.90$ meV. The coefficient of $J_z^2-5/4$ is positive and so is $s_2$, so the $F_z=\pm1/2$ doublet is lowest. At 4 K, $k_BT=0.345$ meV, and a bound hole occupies the upper doublet with probability $1/(1+e^{0.903/0.345})=0.07$.

Diagonalization with the strain included changes the splitting by $-0.1\,\%$ relative to first order. At five times the strain, $0.10\,\%$, first order gives 4.52 meV and the full calculation 4.46 meV, a change of $-1.3\,\%$.

Shallow acceptors in real GaAs are bound by roughly 30 meV, and GaAs layers on silicon carry tension of roughly $0.1$ to $0.2\,\%$, so the example is a lightly strained case. The assumption with the largest computed effect on the (001) strain splitting is spherical symmetry. Restoring $\gamma_2\ne\gamma_3$, with all other parameters fixed and envelopes up to $L=4$ kept, raises the binding energy to about 26 meV and separates the two strain factors: about 0.50 for $b$ and 0.60 for $d$. These values are not fully converged in $L$: envelopes up to $L=8$ give 26.4 meV, 0.49 for $b$ and 0.595 for $d$. The (001) splitting then falls from 0.90 to about $0.49\times1.52=0.74$ meV, roughly one sixth lower. The spherical binding energy, 24.1 meV, is $7\,\%$ of a rough split-off energy of 340 meV, and the admixture of that band is small, about $0.2\,\%$ in weight in a spherical six-band model with the same parameters. Its effect is not negligible: it raises the strain factor from 0.594 to about 0.64 and the splitting from 0.90 to about 0.97 meV. The short-range potential of the impurity and the interaction between acceptors are not included. At room temperature $k_BT$ is 75 times its 4 K value, about 26 meV, and the doublets of a bound hole are almost equally occupied.

\section*{Variation 1: the cubic Zeeman term}

\emph{How does the term $J_x^3B_x+J_y^3B_y+J_z^3B_z$ scale?}

It contains ranks 1 and 3, so $r_3$ is needed. For a complete orthonormal set of Hermitian $4\times4$ matrices, $\sum_aT_aXT_a=(\mathrm{tr}X)\,1$; the sum $\sum_aT_aXT_a^\dagger$ is the same for every orthonormal set, because two such sets are related by a unitary matrix, and the matrix units $E_{ij}$ give $\sum_{ij}E_{ij}XE_{ij}^\dagger=\sum_{ij}X_{jj}E_{ii}$. Put $X=Q$, multiply by $Q$ and take the trace:
\begin{equation}
\sum_{k=0}^3(2k+1)r_k=(\mathrm{tr}\,Q)^2=0 .
\end{equation}
With $r_0=1$, this reads $1+\frac35-3+7r_3=0$, so $r_3=\frac15$ and $s_3=1-4w/5=s_1$. Both ranks shrink equally, and $J_i^3\to(1-4w/5)F_i^3$. In this model the odd ranks share one factor.

\section*{Variation 2: the whole linear Zeeman energy}

\emph{Does the acceptor $g$ factor scale as $1-4w/5$?}

The band-spin part does. In Luttinger's convention it is $2\kappa\mu_BBJ_z$ for a field along $z$, with $\mu_B=e\hbar/2m_0$. This convention uses the electron Hamiltonian with reversed sign, so the charge is $-e$ and $\mathbf J$, $\mathbf F$ label the empty electron state. For a hole of charge $+e$ with its own angular momentum, every linear Zeeman coefficient below changes sign. For a rough $\kappa=1.2$, its coefficient falls from 2.40 to $2.40\times0.797=1.91$.

The field also enters through $\mathbf k\to\mathbf k+e\mathbf A/\hbar$, with $\mathbf A=\frac B2\mathbf a$ and $\mathbf a=(-y,x,0)$. Write the kinetic energy as $(\gamma_1\hbar^2/2m_0)\sum G_{ij}k_ik_j$, where
\begin{equation}
G_{ij}=\left(1+\tfrac54\mu\right)\delta_{ij}-\tfrac\mu2(J_iJ_j+J_jJ_i).
\end{equation}
The linear terms $a_ik_j+k_ia_j$ are equivalent to $2a_ik_j$, because $G_{ij}$ is symmetric and $\partial_ia_j$ antisymmetric. Hence
\begin{equation}
H_{\rm orb}=\frac{\gamma_1\hbar^2}{2m_0}\,\frac{eB}{2\hbar}\,2\sum_{ij}G_{ij}a_ik_j
=\gamma_1\mu_BB\sum_{ij}G_{ij}a_ik_j .
\end{equation}
This operator depends on position and is not covered by Eq.~(\ref{sk}). If $G_{ij}$ were $\delta_{ij}$, the sum would be $L_z=F_z-J_z$, with projection $(1-s_1)F_z=(4w/5)F_z$; the numerical integration reproduces this. With the actual $G_{ij}$ the orbital coefficient of $\mu_BBF_z$ is $-2.65$, and the total is $1.91-2.65=-0.74$. The orbital part exceeds the band-spin part and reverses the sign, so the law $1-4w/5$ must not be applied to the full $g$ factor. Being a difference of two larger terms, the total is sensitive to the rough parameters and to warping: with $\gamma_2\ne\gamma_3$ and the field along [001], the energy per unit $F_z$ is roughly $-0.6$ for $|F_z|=3/2$ and $-0.4$ for $|F_z|=1/2$, in units of $\mu_BB$. The numerical output lists the values used here.

\section*{Numbers as computed}
\begin{verbatim}
Trace ratios, n along z, component by component:
  rank 1: +1.000 -0.200 -0.200  mean r_1 = +0.2000
  rank 2: +1.000 -1.000 -1.000 -1.000 -1.000  mean r_2 = -0.6000
  rank 3: +0.700 +0.700 +1.000 +0.500 +0.500 -1.000 -1.000  mean r_3 = +0.2000
Lande projection of J for L=2, F=3/2: 0.2000
d weight at which s_2 vanishes: 0.6250
Inputs (rough GaAs values):
  gamma1, gamma2, gamma3 = 7.0, 2.0, 3.0; eps_r = 13.0
  b = -2.0 eV; 2C12/C11 = 0.9; kappa = 1.2
  split-off energy = 340 meV; T = 4.0 K
Mean gamma = 2.600; mu = 0.7429
Effective Bohr radius = 4.816 nm
Effective Rydberg = 11.501 meV
Ground energy = -2.0967 effective Rydberg
Binding energy = 24.11 meV
d weight w = 0.2537 (finite differences 0.2537)
Finite-difference energy = -2.0970 effective Rydberg
s_1 = 0.7971; s_2 = 0.5941
Slopes from full diagonalization: dipole 0.7971, quadrupole 0.5941
d weight for other couplings:
  mu = 0.2: w = 0.0170, s_1 = 0.9864, s_2 = 0.9728
  mu = 0.4: w = 0.0693, s_1 = 0.9445, s_2 = 0.8891
  mu = 0.6: w = 0.1607, s_1 = 0.8714, s_2 = 0.7428
  mu = 0.8: w = 0.2983, s_1 = 0.7614, s_2 = 0.5228
Strain, example: in-plane 0.020 %, normal -0.018 %
  band-edge splitting = 1.520 meV
  acceptor splitting, first order = 0.903 meV
  acceptor splitting, full = 0.902 meV (-0.1 % from first order)
Strain, larger: in-plane 0.100 %, normal -0.090 %
  band-edge splitting = 7.600 meV
  acceptor splitting, first order = 4.515 meV
  acceptor splitting, full = 4.459 meV (-1.3 % from first order)
kT = 0.345 meV; upper-doublet occupation = 0.068
Cubic warping: factor for b = 0.4988, for d = 0.6020
Cubic warping: binding energy = 26.01 meV
Binding / split-off energy = 0.071
Zeeman coefficient of mu_B B F_z: band-spin part = 1.913 (free band 2.400)
  orbital part = -2.650; sum = -0.737
  band-spin level spacing at 1 T = 0.1107 meV
\end{verbatim}
